# Why kick-and-drift integrators preserve phase volume: from the Jacobian to hydrogen on nickel

A molecular-dynamics step maps the phase point $x=(q,p)$ to a new one. Here $q$ and $p$ are real column vectors with $n$ components each, and

$$
J=\begin{pmatrix}0&I\\-I&0\end{pmatrix},\qquad \dot x=J\,\nabla H(x).
$$

The second relation states Hamilton's equations, $\dot q=\partial H/\partial p$ and $\dot p=-\partial H/\partial q$. A differentiable map with Jacobian $A$ is called symplectic if $A^TJA=J$ at every phase point.

The Hamiltonian is $H=\tfrac12p^TM^{-1}p+V(q)$. The mass matrix $M$ is constant, symmetric and positive definite, and $V$ is twice continuously differentiable for all $q$. The time step $h$ is a constant, independent of the phase point.

## Problem 1: The sign of the determinant

Show that a real matrix with $A^TJA=J$ has $\det A=+1$.

**Solution.** Taking determinants gives $(\det A)^2\det J=\det J$. Since $\det J=1$, this leaves $\det A=\pm1$. The sign needs a second argument.

The matrix $A$ is invertible, so the condition can be rewritten as $A^{-T}=JAJ^{-1}$. Therefore

$$
A^TA+I=A^T\left(A+A^{-T}\right)=A^T\left(A+JAJ^{-1}\right).
$$

Write $A$ in $n\times n$ blocks $a,b$ (top row) and $c,d$ (bottom row). Multiplying out the last bracket gives

$$
A+JAJ^{-1}=\begin{pmatrix}X&Y\\-Y&X\end{pmatrix},\qquad X=a+d,\quad Y=b-c.
$$

Add $i$ times the second block row to the first, then subtract $i$ times the first block column from the second. Neither operation changes the determinant, and the result is block triangular with diagonal blocks $X-iY$ and $X+iY$. As $X$ and $Y$ are real,

$$
\det(A^TA+I)=\det A\;\left|\det(X+iY)\right|^2 .
$$

The left side is positive because $A^TA+I$ is positive definite. Hence $\det A>0$, and the value is $+1$.

For $n=1$, direct multiplication gives $A^TJA=(\det A)\,J$. With one degree of freedom, symplecticity and $\det A=1$ are therefore the same condition. Problem 2 shows that they differ for $n=2$.

## Problem 2: Kick and drift

Show that the kick $p\to p-h\nabla V(q)$ and the drift $q\to q+hM^{-1}p$ are exact Hamiltonian flows, and that both are symplectic. What happens if the force in the kick is not a gradient?

**Solution.** Take $V(q)$ alone as the Hamiltonian. Then $\dot q=0$ and $\dot p=-\nabla V(q)$. The position stays fixed, so the force is constant in time, and integration over $h$ gives the kick without error.

Take $\tfrac12p^TM^{-1}p$ alone. Then $\dot p=0$ and $\dot q=M^{-1}p$. The velocity is constant, and integration gives the drift without error.

With $S$ the matrix of second derivatives of $V$, the Jacobians are

$$
A_{\rm kick}=\begin{pmatrix}I&0\\-hS&I\end{pmatrix},\qquad
A_{\rm drift}=\begin{pmatrix}I&hM^{-1}\\0&I\end{pmatrix}.
$$

For the kick,

$$
A_{\rm kick}^TJA_{\rm kick}=
\begin{pmatrix}I&-hS^T\\0&I\end{pmatrix}
\begin{pmatrix}-hS&I\\-I&0\end{pmatrix}
=\begin{pmatrix}h(S^T-S)&I\\-I&0\end{pmatrix}=J,
$$

because second derivatives commute and $S$ is symmetric. The same multiplication for the drift leaves $h(M^{-T}-M^{-1})$ in the lower right block, which vanishes because $M$ is symmetric.

Now replace $-\nabla V$ by a general differentiable force $F(q)$ with derivative matrix $G_{ij}=\partial F_i/\partial q_j$. The upper left block becomes $h(G-G^T)$. For two coordinates and $F=b\,(-q_2,\,q_1)$, this block is

$$
h(G-G^T)=\begin{pmatrix}0&-2hb\\2hb&0\end{pmatrix}.
$$

The kick is then not symplectic for $hb\neq0$. Its Jacobian is still block triangular with unit diagonal, so its determinant is still 1. Volume preservation is therefore the weaker property when $n=2$.

## Problem 3: Composition and Liouville's theorem

Show that any finite sequence of kicks and drifts is symplectic and preserves phase volume for every constant $h$. Then let the step length of a drift depend on position and find what changes.

**Solution.** Let $\Phi=\varphi_s\circ\dots\circ\varphi_1$, where each $\varphi_k$ is a kick or a drift with its own constant step length. By the chain rule, the Jacobian of $\Phi$ is $A=A_s\cdots A_1$, with each factor evaluated at the point reached so far. For two factors,

$$
(A_2A_1)^TJ(A_2A_1)=A_1^T\left(A_2^TJA_2\right)A_1=A_1^TJA_1=J .
$$

Repeating this argument covers $s$ factors. The size and sign of the step lengths did not enter. The potential may also be divided into parts, with each part kicking at its own rate.

Each kick or drift is undone by the same operation with $-h$, so $\Phi$ is one-to-one. The change-of-variables theorem and Problem 1 then give, for a region $\Omega$ of finite volume,

$$
\operatorname{vol}\Phi(\Omega)=\int_\Omega|\det A|\,dq\,dp=\operatorname{vol}\Omega .
$$

For an ensemble with density $\rho$, conservation of probability gives $\rho_{\rm new}(\Phi(x))\,|\det A|=\rho(x)$. Hence $\rho_{\rm new}(\Phi(x))=\rho(x)$: the density is carried along unchanged. This is Liouville's theorem for the discrete step.

Now consider one coordinate and a drift $q\to q+h(q)\,p/m$ with a differentiable step length $h(q)$. Its determinant is

$$
\det A=1+\frac{h'(q)\,p}{m}.
$$

It differs from 1 wherever $h'(q)\,p\neq0$. The phrase "for every $h$" thus means every constant $h$.

## Problem 4: Preserved volume is not stability

Apply a half kick, a drift and a half kick to an oscillator of mass $m$ and angular frequency $\omega$. Find the determinant, an invariant and the condition for bounded motion.

**Solution.** Use $Q=\sqrt{m\omega}\,q$, $P=p/\sqrt{m\omega}$ and $\theta=h\omega>0$. The half kick is $P\to P-\tfrac12\theta Q$ and the drift is $Q\to Q+\theta P$. Multiplying the three matrices gives

$$
A=\begin{pmatrix}1-\tfrac12\theta^2&\theta\\[2pt]-\theta\left(1-\tfrac14\theta^2\right)&1-\tfrac12\theta^2\end{pmatrix}.
$$

The determinant is $(1-\tfrac12\theta^2)^2+\theta^2(1-\tfrac14\theta^2)=1$ for every $\theta$. Substitution also shows that each step leaves

$$
C=P^2+\left(1-\tfrac14\theta^2\right)Q^2
$$

unchanged. The oscillator energy is $\tfrac12\omega(P^2+Q^2)=\tfrac12\omega\left(C+\tfrac14\theta^2Q^2\right)$, so it varies along the trajectory as $Q^2$ varies.

- **For $\theta<2$**, both coefficients in $C$ are positive. The points lie on an ellipse, and the motion is bounded.
- **For $\theta>2$**, the trace $2-\theta^2$ lies below $-2$. The eigenvalues are real, with product 1, and one has magnitude above 1. A starting point with a component along that eigenvector moves away without bound, while the other direction contracts and the area stays fixed.

A determinant of 1 therefore cannot certify a time step. The bound $h<2/\omega$ is a separate requirement for this oscillator.

## Problem 5: Hydrogen above a rigid Ni(100) surface

A hydrogen atom of mass $m$ = 1.008 amu moves along the surface normal. Model the rigid surface by the Morse potential

$$
V(z)=D\left(1-e^{-a(z-z_0)}\right)^2,
$$

with an assumed depth $D$ = 2.5 eV and an assumed range parameter $a$ = 0.6 Å⁻¹. The results are those of this model. Find the vibration period and the step limit at the minimum. Compare the splitting with the explicit Euler step, and check area preservation far from the harmonic regime.

**Solution.** Differentiating twice gives $V''(z_0)=2Da^2$, so

$$
\omega=a\sqrt{\frac{2D}{m}} .
$$

The period $2\pi/\omega$ is 47.9 fs, and the limit $2/\omega$ from Problem 4 is 15.2 fs. With $h$ = 1 fs, $\theta=h\omega$ is 0.131.

**Explicit Euler.** This step updates both variables from the old point: $z\to z+hp/m$ and $p\to p-hV'(z)$. Its determinant is $1+h^2V''(z)/m$. The minimum with $p=0$ is a fixed point of the map, so the determinant there is $1+\theta^2$ in each step. After 50 steps, an infinitesimal phase cell at the minimum has grown by the factor

$$
(1+\theta^2)^{N},\quad N=\text{number of steps},
$$

which is 2.35. For the splitting, the factor is 1 by Problem 3.

**A finite region.** Use the scaled variables $X=a(z-z_0)$ and $P=p/\sqrt{mD}$, and the scaled step $\sigma=ha\sqrt{D/m}$. The scaled potential is $(1-e^{-X})^2$, and one step reads

$$
\begin{aligned}
P_{1/2}&=P_0-\sigma\left(1-e^{-X_0}\right)e^{-X_0},\\
X_1&=X_0+\sigma P_{1/2},\\
P_1&=P_{1/2}-\sigma\left(1-e^{-X_1}\right)e^{-X_1}.
\end{aligned}
$$

Start from the circle $X_0=r\cos\phi$, $P_0=r\sin\phi$ with $r$ = 0.5. By Green's theorem, the area inside the transformed curve is $\oint X_1\,dP_1$, taken with increasing $\phi$.

Choose $h$ = 20 fs, which exceeds the step limit at the minimum. Numerical integration gives an area of 0.785398, and the original disc has $\pi r^2$ = 0.785398. The nonlinear step distorts the disc and keeps its area, even with a step that Problem 4 rejects.

## Problem 6: A moving nickel atom and two time steps

Let the surface respond. Represent it by one nickel atom of mass $M_{\rm Ni}$ = 58.69 amu with normal displacement $u$, held by a spring of assumed stiffness $K$ = 10 eV/Å². The Morse potential now acts on the relative height:

$$
H=\frac{p_z^2}{2m}+\frac{p_u^2}{2M_{\rm Ni}}+V(z-u)+\tfrac12Ku^2 .
$$

Build a step that evaluates the spring force less often than the Morse force. Show what the step preserves when hydrogen and nickel exchange motion.

**Solution.** The spring frequency $\sqrt{K/M_{\rm Ni}}$ is 0.309 times the hydrogen frequency $\omega$ of Problem 5. Assign the spring to an outer step $2h$ and the Morse force to an inner step $h$ = 1 fs:

1. Kick with the spring force for a time $h$, half the outer step.
2. Do twice: Morse kick for $h/2$, drift of both atoms for $h$, Morse kick for $h/2$.
3. Kick with the spring force for a time $h$.

Every operation is a kick from a potential or a drift. By Problem 3, the complete outer step is symplectic in the four-dimensional phase space.

**Scaling.** Set $X=a(z-z_0)$ and $Y=au$, and divide both momenta by $\sqrt{mD}$. All positions share one scale factor and all momenta share another, so $J$ is multiplied by a common constant, which cancels from $A^TJA=J$. The scaled drift and spring kick contain

$$
\mu=\frac{m}{M_{\rm Ni}},\qquad \kappa=\frac{K}{Da^2}.
$$

**Check away from equilibrium.** Start with $z-z_0$ = 0.3 Å, $u$ = 0.05 Å and zero momenta. Differentiating the composed nonlinear outer step with respect to all four starting variables gives $\det A$ = 1.000000.

**What is shared between the atoms.** Consider a small area element in the hydrogen plane $(X,P_X)$ at equilibrium. Its edges are carried into the columns $\xi$ and $\eta$ of $A$ that belong to $X$ and $P_X$. The corresponding entry of $A^TJA=J$ reads

$$
\underbrace{\xi_X\eta_{P_X}-\xi_{P_X}\eta_X}_{\alpha_{\rm H}}
+\underbrace{\xi_Y\eta_{P_Y}-\xi_{P_Y}\eta_Y}_{\alpha_{\rm Ni}}=1 .
$$

The two terms are the oriented areas of the element's projections onto the hydrogen and nickel planes, in units of the initial area. Equilibrium is a fixed point, so the Jacobian of many outer steps is a power of the one-step matrix. After 16 outer steps, or 32 fs, the model gives:

| Quantity | Value |
|---|---|
| Hydrogen projection $\alpha_{\rm H}$ | 0.8930 |
| Nickel projection $\alpha_{\rm Ni}$ | 0.1070 |
| Sum | 1.0000 |

The hydrogen projection alone is not conserved, because the Morse force couples the atoms. Symplecticity fixes the sum of the oriented projections, and Problem 1 fixes the four-dimensional volume. Both statements hold for the two-rate step at every constant $h$, while the choice of $h$ must still meet a separate stability requirement.